# Proper and improper e31 of wurtzite: the dilution of polarisation charge: a numerical check

```python
"""Improper and proper piezoelectric coefficients of wurtzite under basal strain.

Result under test:  e31_improper = e31_proper - P
  P            polarisation along +c at zero field, on one fixed branch
  A            basal cell area;  Q = A*P  polarisation charge per basal cell (in e)
  e31_improper dP/d(strain_1);   e31_proper = (1/A) dQ/d(strain_1)
Model: nearest-neighbour sp3 tight binding, hoppings scaling as 1/distance^2,
ion cores +3 (cation) and +5 (anion), position operator diagonal in the sites.
P comes from Berry phases, the proper coefficient from a perturbation sum for
the adiabatic current, the interface charge from populations in a superlattice.
"""
import itertools
import numpy as np
from scipy import constants as const

UNIT = const.e * 1e6 / 1e-16            # e/angstrom^2 in uC/cm^2
HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e20   # eV angstrom^2
ETA_SS, ETA_SP, ETA_PP, ETA_PI = -1.3, 1.4, 2.2, -0.6  # round hopping factors
ANION_LEVELS = (-26.0, -14.0)           # s and p levels, eV
CUTOFF = 2.5                            # angstrom
N_PLANE, N_AXIS = 8, 24                 # k mesh

# round inputs: lattice in angstrom, levels in eV, slopes of u with strain
# "GaN-like" refers to the lattice only: the model gap is about twice that of GaN
GAN = dict(a=3.19, c=5.19, u=0.377, cat=(-12.0, -6.0), g1=0.08, g3=-0.16)
BARRIER = dict(a=3.16, c=5.12, u=0.379, cat=(-11.5, -5.5), g1=0.08, g3=-0.16)


def make_crystal(cell, tau, anion, levels):
    """Collect geometry, on-site levels and cation-anion hopping blocks."""
    shifts = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
    bonds = []
    for i in np.where(~anion)[0]:
        count = 0
        for j in np.where(anion)[0]:
            vectors = (tau[j] + shifts - tau[i]) @ cell
            lengths = np.linalg.norm(vectors, axis=1)
            for n in np.where(lengths < CUTOFF)[0]:
                direction = vectors[n] / lengths[n]
                block = np.zeros((4, 4))
                block[0, 0] = ETA_SS
                block[0, 1:] = ETA_SP * direction
                block[1:, 0] = -ETA_SP * direction
                block[1:, 1:] = ((ETA_PP - ETA_PI) * np.outer(direction, direction)
                                 + ETA_PI * np.eye(3))
                bonds.append((i, j, shifts[n], block * HBAR2_M / lengths[n]**2))
                count += 1
        assert count == 4, "each cation must have four neighbours"
    onsite = np.array([[s, p, p, p] for s, p in levels]).ravel()
    area = np.linalg.norm(np.cross(cell[0], cell[1]))
    return dict(cell=cell, tau=tau, anion=anion, onsite=onsite, bonds=bonds,
                area=area, core=np.where(anion, 5.0, 3.0))


def hex_cell(a, c):
    return np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])


def wurtzite(m, strain=(0.0, 0.0, 0.0), anion_drop=0.0, lift=0):
    """Strained wurtzite; lift moves one anion label up by whole cells."""
    cell = hex_cell(m['a'], m['c']) * (1 + np.array(strain))
    u = m['u'] + m['g1'] * (strain[0] + strain[1]) + m['g3'] * strain[2]
    tau = np.array([[1/3, 2/3, 0], [2/3, 1/3, 0.5],
                    [1/3, 2/3, u], [2/3, 1/3, u - 0.5 + lift]])
    low = (ANION_LEVELS[0] - anion_drop, ANION_LEVELS[1] - anion_drop)
    return make_crystal(cell, tau, np.array([False, False, True, True]),
                        [m['cat'], m['cat'], low, low])


def hamiltonian(x, k):
    """H(k) and its derivative with respect to the axial phase angle."""
    size = len(x['onsite'])
    h = np.zeros((len(k), size, size), complex)
    d = np.zeros_like(h)
    for i, j, cell_index, block in x['bonds']:
        part = np.exp(2j * np.pi * (k @ cell_index))[:, None, None] * block
        rows, cols = slice(4*i, 4*i + 4), slice(4*j, 4*j + 4)
        h[:, rows, cols] += part
        d[:, rows, cols] += 1j * cell_index[2] * part
    h = h + h.conj().transpose(0, 2, 1)
    d = d + d.conj().transpose(0, 2, 1)
    index = np.arange(size)
    h[:, index, index] += x['onsite']
    return h, d


def k_mesh(n_plane, n_axis):
    p, z = np.arange(n_plane) / n_plane, np.arange(n_axis) / n_axis
    return np.array(list(itertools.product(p, p, z)))


def cell_charge(x, n_plane=N_PLANE, want_gap=False):
    """Q in units of e from Berry phases of the filled bands."""
    energy, vec = np.linalg.eigh(hamiltonian(x, k_mesh(n_plane, N_AXIS))[0])
    filled = 4 * int(x['anion'].sum())
    gap = energy[:, filled].min() - energy[:, filled - 1].max()
    assert gap > 0.5, "crystal must stay insulating"
    vec = vec[:, :, :filled].reshape(n_plane**2, N_AXIS, -1, filled)
    site = np.repeat(x['tau'][:, 2], 4)
    anion_sum = 4 * x['tau'][x['anion'], 2].sum()
    offsets = []
    for step in (1, 2):
        v = vec[:, ::step]
        phase = np.exp(-2j * np.pi * site * step / N_AXIS)
        nxt = np.roll(v, -1, axis=1) * phase[:, None]
        links = np.linalg.det(v.conj().transpose(0, 1, 3, 2) @ nxt)
        centre = -np.angle(np.prod(links / abs(links), axis=1)) / (2 * np.pi)
        offset = (centre - anion_sum + 0.5) % 1.0 - 0.5
        assert abs(offset).max() < 0.45, "branch of a string is not safe"
        offsets.append(offset.mean())
    offset = (4 * offsets[0] - offsets[1]) / 3      # removes the mesh error ~ 1/N^2
    charge = x['core'] @ x['tau'][:, 2] - 2 * (anion_sum + offset)
    return (charge, gap) if want_gap else charge


def polarisation(x):
    return cell_charge(x) / x['area'] * UNIT


def improper(m, direction, reference=0.0, **options):
    """Finite difference of P itself; reference is a fixed charge per cell."""
    h, values = 0.002, []
    for sign in (1, -1):
        x = wurtzite(m, tuple(sign * h * np.array(direction)), **options)
        values.append((cell_charge(x) - reference) / x['area'] * UNIT)
    return (values[0] - values[1]) / (2 * h)


def proper(m, direction):
    """Charge driven per unit strain and area, by a sum over states."""
    h, k = 1e-4, k_mesh(N_PLANE, N_AXIS)
    x = wurtzite(m)
    up = wurtzite(m, tuple(h * np.array(direction)))
    down = wurtzite(m, tuple(-h * np.array(direction)))
    d_strain = (hamiltonian(up, k)[0] - hamiltonian(down, k)[0]) / (2 * h)
    d_tau = (up['tau'][:, 2] - down['tau'][:, 2]) / (2 * h)
    ham, d_angle = hamiltonian(x, k)
    energy, vec = np.linalg.eigh(ham)
    filled = 4 * int(x['anion'].sum())
    occ, emp = vec[:, :, :filled], vec[:, :, filled:]
    bra = occ.conj().transpose(0, 2, 1)
    s = bra @ d_strain @ emp
    v = bra @ d_angle @ emp
    t = bra @ (np.repeat(x['tau'][:, 2], 4)[:, None] * emp)
    diff = energy[:, :filled, None] - energy[:, None, filled:]
    curvature = -2 * np.imag(s * v.conj() / diff**2).sum(axis=(1, 2))
    transfer = 2 * np.real(t * s.conj() / diff).sum(axis=(1, 2))
    carried = (abs(occ)**2 * np.repeat(d_tau, 4)[:, None]).sum(axis=(1, 2))
    d_charge = x['core'] @ d_tau - 2 * (curvature + transfer + carried).mean()
    return d_charge / x['area'] * UNIT


def counted_interface_charge(lower, upper, upper_strain, cells=6):
    """Macroscopic charge at the lower/upper interface, from site populations."""
    bottom, top = wurtzite(lower), wurtzite(upper, upper_strain)
    c_low, c_up = bottom['cell'][2, 2], top['cell'][2, 2]
    total = cells * (c_low + c_up)
    tau, levels, start = [], [], 0.0
    for part, m, height in ((bottom, lower, c_low), (top, upper, c_up)):
        for _ in range(cells):
            for n in range(4):
                px, py, pz = part['tau'][n]
                tau.append([px, py, (start + pz * height) / total])
                levels.append(ANION_LEVELS if part['anion'][n] else m['cat'])
            start += height
    cell = bottom['cell'].copy()
    cell[2, 2] = total
    x = make_crystal(cell, np.array(tau), np.tile(bottom['anion'], 2 * cells), levels)
    population = np.zeros(len(x['core']))
    mesh = k_mesh(N_PLANE, 1)
    for k in mesh:
        vec = np.linalg.eigh(hamiltonian(x, k[None])[0][0])[1]
        filled = 4 * int(x['anion'].sum())
        weight = (abs(vec[:, :filled])**2).sum(axis=1)
        population += 2 * weight.reshape(-1, 4).sum(axis=1) / len(mesh)
    z = x['tau'][:, 2] * total
    rise = (cells // 2 - 0.2) * c_low
    fall = cells * c_low + (cells // 2 - 0.2) * c_up
    window = np.clip((z - rise) / c_low, 0, 1) - np.clip((z - fall) / c_up, 0, 1)
    return ((x['core'] - population) @ window) / x['area'] * UNIT


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


# ---- the law for both crystals -------------------------------------------
BIAXIAL, AXIAL = (1, 1, 0), (0, 0, 1)
data = {}
for name, m in (('GaN-like', GAN), ('barrier', BARRIER)):
    x = wurtzite(m)
    q, gap = cell_charge(x, want_gap=True)
    p = q / x['area'] * UNIT
    e31p, e31i = proper(m, BIAXIAL) / 2, improper(m, BIAXIAL) / 2
    e33p, e33i = proper(m, AXIAL), improper(m, AXIAL)
    assert abs(e31i - (e31p - p)) < 0.1
    assert abs(e33i - e33p) < 0.1 and abs(e33i - (e33p - p)) > 50
    data[name] = dict(q=q, p=p, e31p=e31p, e31i=e31i, e33=e33p, area=x['area'])
    print(f"{name} inputs: a {m['a']} angstrom, c {m['c']} angstrom, u {m['u']}")
    show(f"{name} basal cell area", x['area'], "angstrom^2")
    show(f"{name} model gap", gap, "eV", 2)
    show(f"{name} charge per cell Q", q, "e", 4)
    show(f"{name} formal polarisation P", p, "uC/cm2", 2)
    show(f"{name} e31 proper, from current", e31p, "uC/cm2", 2)
    show(f"{name} e31 improper, from dP", e31i, "uC/cm2", 2)
    show(f"{name} e33 from current", e33p, "uC/cm2", 2)
    show(f"{name} e33 from dP", e33i, "uC/cm2", 2)
g, b = data['GaN-like'], data['barrier']

# mesh convergence, and one-axis strain against half the biaxial response
assert abs(cell_charge(wurtzite(GAN), n_plane=12) - g['q']) < 5e-4
e31_single = improper(GAN, (1, 0, 0))
assert abs(e31_single - g['e31i']) < 0.1
show("GaN-like e31 improper, strain on one axis", e31_single, "uC/cm2", 2)

# branch: deepen the anion levels until the crystal is purely ionic
path = [cell_charge(wurtzite(GAN, anion_drop=s)) for s in (0, 5, 10, 20, 50, 200, 1000)]
ionic_limit = 6 * (0.5 - GAN['u'])
assert max(abs(np.diff(path))) < 0.3 and abs(path[-1] - ionic_limit) < 1e-3
show("GaN-like Q in the ionic limit", path[-1], "e", 4)

# another branch: same crystal, one anion label moved up by one cell
p_other = polarisation(wurtzite(GAN, lift=1))
e31_other = improper(GAN, BIAXIAL, lift=1) / 2
assert abs(p_other - g['p']) > 100
assert abs(e31_other - (g['e31p'] - p_other)) < 0.1
show("other branch, P", p_other, "uC/cm2", 2)
show("other branch, e31 improper", e31_other, "uC/cm2", 2)

# pure dilution: ionic crystal whose ions keep their heights
rigid = dict(GAN, g1=0.0, g3=0.0)
p_rigid = polarisation(wurtzite(rigid, anion_drop=1000.0))
e31_rigid = improper(rigid, BIAXIAL, anion_drop=1000.0) / 2
assert abs(e31_rigid + p_rigid) < 0.1
show("rigid ions, P", p_rigid, "uC/cm2", 2)
show("rigid ions, e31 improper", e31_rigid, "uC/cm2", 2)

# zinc blende along [111]
third = np.array([[0, 0, 0], [1/3, 2/3, 1/3], [2/3, 1/3, 2/3]])
zb_anions = third + [0, 0, 0.25]
zb_anions[2, 2] -= 1
zb = make_crystal(hex_cell(GAN['a'], 3 * GAN['a'] * np.sqrt(2/3)),
                  np.vstack([third, zb_anions]), np.array([False]*3 + [True]*3),
                  [GAN['cat']]*3 + [ANION_LEVELS]*3)
q_zb = cell_charge(zb)
assert abs(q_zb - 0.75) < 1e-3
show("zinc blende charge per cell", q_zb, "e", 4)
for name, m in (('GaN-like', GAN), ('barrier', BARRIER)):
    r = data[name]
    r['pz'] = (r['q'] - 0.75) / r['area'] * UNIT
    r['e31z'] = improper(m, BIAXIAL, reference=0.75) / 2
    assert abs(r['e31z'] - (r['e31p'] - r['pz'])) < 0.1
    show(f"{name} P from zinc blende", r['pz'], "uC/cm2", 2)
    show(f"{name} e31 improper, that reference", r['e31z'], "uC/cm2", 2)

# ---- coherent barrier on GaN ----------------------------------------------
eps1 = GAN['a'] / BARRIER['a'] - 1
eps3 = -0.5 * eps1                      # rough elastic ratio 2*C13/C33 = 0.5
strain = (eps1, eps1, eps3)
counted = counted_interface_charge(GAN, BARRIER, strain)
berry = g['p'] - polarisation(wurtzite(BARRIER, strain))
axial = b['e33'] * eps3
linear = g['p'] - (b['p'] + 2 * b['e31i'] * eps1 + axial)
whole_area = g['p'] - (b['p'] + 2*b['e31p']*eps1 + axial) / (1 + eps1)**2
linear_zb = g['pz'] - (b['pz'] + 2 * b['e31z'] * eps1 + axial)
proper_formal = g['p'] - (b['p'] + 2 * b['e31p'] * eps1 + axial)
proper_zb = g['pz'] - (b['pz'] + 2 * b['e31p'] * eps1 + axial)
mixed = g['pz'] - (b['pz'] + 2 * b['e31i'] * eps1 + axial)
assert abs(counted - berry) < 0.02
assert max(abs(np.array([linear, whole_area, linear_zb]) - counted)) < 0.3
assert min(abs(proper_formal - counted), abs(mixed - counted)) > 1.5
show("barrier in-plane strain", 100 * eps1, "%")
show("barrier axial strain", 100 * eps3, "%")
show("interface charge, counted in superlattice", counted, "uC/cm2")
show("same, difference of Berry-phase P", berry, "uC/cm2")
show("formal P, improper e31, first order", linear, "uC/cm2")
show("formal P, proper e31, whole area factor", whole_area, "uC/cm2")
show("zinc-blende P with its own improper e31", linear_zb, "uC/cm2")
show("FAULTY formal P with proper e31", proper_formal, "uC/cm2")
show("SLIGHTLY OFF zinc-blende P with proper e31", proper_zb, "uC/cm2")
show("FAULTY zinc-blende P with formal improper e31", mixed, "uC/cm2")
print(f"counted charge as sheet density: {counted*1e-6/const.e:.3e} cm^-2")

# ---- sizes of neglected effects; rough inputs ------------------------------
REL_PERM, C33, GAP, BREAKDOWN = 10.0, 4e11, 4.0, 4.0   # -, Pa, eV, MV/cm
HEATING, D_EXPANSION, D_PYRO = 200.0, 1e-6, 3e-6       # K, 1/K, C/(m^2 K)
field = abs(counted) * 0.01 / (const.epsilon_0 * REL_PERM)          # V/m
converse = (b['e33'] * 0.01)**2 * field / C33 * 100
slope = abs(2 * b['e31i'] - 0.5 * b['e33'])
heat = slope * D_EXPANSION * HEATING + D_PYRO * HEATING * 100
relaxed = 0.1 * abs(2 * b['e31p'] * eps1 + axial)
print(f"rough inputs: permittivity {REL_PERM:g}, C33 {C33/1e9:g} GPa, gap {GAP:g} eV")
print(f"rough inputs: heating {HEATING:g} K, expansion mismatch {D_EXPANSION:g} 1/K,"
      f" pyroelectric mismatch {D_PYRO*1e6:g} uC/(m2 K)")
show("second-order strain, counted minus first order", counted - linear, "uC/cm2")
show("converse piezoelectric change of P, at most", converse, "uC/cm2")
show("heating in use, at most", heat, "uC/cm2")
show("loss of a tenth of the strain", relaxed, "uC/cm2")
print(f"unscreened barrier field if the GaN is field-free: {field/1e8:.2f} MV/cm (rough breakdown {BREAKDOWN:g} MV/cm)")
show("thickness where its drop equals the gap", GAP / field * 1e9, "nm", 1)
print("every check passed")
```

It prints:

```
GaN-like inputs: a 3.19 angstrom, c 5.19 angstrom, u 0.377
GaN-like basal cell area: 8.813 angstrom^2
GaN-like model gap: 7.38 eV
GaN-like charge per cell Q: 0.7424 e
GaN-like formal polarisation P: 134.98 uC/cm2
GaN-like e31 proper, from current: -17.43 uC/cm2
GaN-like e31 improper, from dP: -152.40 uC/cm2
GaN-like e33 from current: 32.97 uC/cm2
GaN-like e33 from dP: 32.97 uC/cm2
barrier inputs: a 3.16 angstrom, c 5.12 angstrom, u 0.379
barrier basal cell area: 8.648 angstrom^2
barrier model gap: 7.79 eV
barrier charge per cell Q: 0.7346 e
barrier formal polarisation P: 136.11 uC/cm2
barrier e31 proper, from current: -19.72 uC/cm2
barrier e31 improper, from dP: -155.83 uC/cm2
barrier e33 from current: 35.83 uC/cm2
barrier e33 from dP: 35.83 uC/cm2
GaN-like e31 improper, strain on one axis: -152.40 uC/cm2
GaN-like Q in the ionic limit: 0.7380 e
other branch, P: -410.43 uC/cm2
other branch, e31 improper: 393.01 uC/cm2
rigid ions, P: 134.17 uC/cm2
rigid ions, e31 improper: -134.15 uC/cm2
zinc blende charge per cell: 0.7500 e
GaN-like P from zinc blende: -1.38 uC/cm2
GaN-like e31 improper, that reference: -16.05 uC/cm2
barrier P from zinc blende: -2.85 uC/cm2
barrier e31 improper, that reference: -16.88 uC/cm2
barrier in-plane strain: 0.949 %
barrier axial strain: -0.475 %
interface charge, counted in superlattice: 1.952 uC/cm2
same, difference of Berry-phase P: 1.952 uC/cm2
formal P, improper e31, first order: 1.998 uC/cm2
formal P, proper e31, whole area factor: 1.951 uC/cm2
zinc-blende P with its own improper e31: 1.961 uC/cm2
FAULTY formal P with proper e31: -0.586 uC/cm2
SLIGHTLY OFF zinc-blende P with proper e31: 2.015 uC/cm2
FAULTY zinc-blende P with formal improper e31: 4.599 uC/cm2
counted charge as sheet density: 1.218e+13 cm^-2
rough inputs: permittivity 10, C33 400 GPa, gap 4 eV
rough inputs: heating 200 K, expansion mismatch 1e-06 1/K, pyroelectric mismatch 3 uC/(m2 K)
second-order strain, counted minus first order: -0.046 uC/cm2
converse piezoelectric change of P, at most: 0.007 uC/cm2
heating in use, at most: 0.126 uC/cm2
loss of a tenth of the strain: 0.054 uC/cm2
unscreened barrier field if the GaN is field-free: 2.20 MV/cm (rough breakdown 4 MV/cm)
thickness where its drop equals the gap: 18.1 nm
every check passed
```
